# Molar refraction and polarizability of silica from density and refractive index

## Problem

Silica glass is the parent material of the insulating layers between the metal lines of a chip. Its response to a field depends on how strongly each structural unit polarizes and on how many units there are per volume. Density and refractive index together separate these two factors.

Fused silica has density $\rho=2.20$ g/cm³ and refractive index $n=1.458$ at a vacuum wavelength of 589 nm. The molar mass of SiO₂ is $M=60.083$ g/mol.

1. Estimate the polarizability of one SiO₂ formula unit by letting each unit respond to the average field in the glass.
2. Replace the average field by the field that acts on a unit, and find the molar refraction $R$ and the polarizability volume $\alpha'$.
3. Compare the two results, and decide how many digits the data and the model support.

The polarizability $\alpha$ is defined by $p=\alpha E_{\rm loc}$, where $p$ is the induced dipole moment of a unit and $E_{\rm loc}$ is the field acting on it, without the unit's own field. The polarizability volume is

$$\alpha'=\frac{\alpha}{4\pi\varepsilon_0}.$$

It has a simple meaning. Put a conducting sphere of radius $b$ in a uniform field $E_0$. Along its surface the applied field has the tangential component $-E_0\sin\theta$, and an induced dipole $p$ at the centre adds $p\sin\theta/(4\pi\varepsilon_0b^3)$. The sum must vanish on a conductor, so $p=4\pi\varepsilon_0b^3E_0$ and $\alpha'=b^3$. A polarizability volume is thus the cube of the radius of an equally polarizable conducting sphere.

The glass is taken as transparent, non-magnetic and isotropic, so its relative permittivity at the optical frequency is $n^2$. Each SiO₂ unit is treated as a point dipole.

## First estimate: every unit feels the average field

The volume of one mole is

$$V=\frac{M}{\rho}=\frac{60.083}{2.20}=27.310\ \text{cm}^3/\text{mol}.$$

Dividing Avogadro's constant by this volume gives the number density $N=N_A/V=2.205\times10^{22}$ cm⁻³. The volume per unit is $v=1/N=45.35$ Å³, and its cube root, the typical spacing of units, is $a=3.57$ Å.

The spacing is $6.1\times10^{-4}$ of the vacuum wavelength and, since light in the glass has a wavelength shorter by the factor $n$, $8.8\times10^{-4}$ of the wavelength there. Neighbouring units therefore feel nearly the same phase of the light wave, and electrostatics may be used for the fields between them.

The polarization $P$ is the dipole moment per volume. The definition of the permittivity gives

$$P=\varepsilon_0(n^2-1)E, \tag{1}$$

where $E$ is the macroscopic field, averaged over a region that holds many units. If each unit responded to this average field, then $P=N\alpha E$. Equating the two expressions and dividing by $4\pi\varepsilon_0N E$ gives

$$\alpha'_{\rm est}=\frac{n^2-1}{4\pi}\,v. \tag{2}$$

This is a scaling law: the polarizability volume is the volume available to a unit times a pure number set by the index. With $n^2=2.1258$,

$$\alpha'_{\rm est}=\frac{1.1258\times45.35}{12.566}=4.06\ \text{Å}^3.$$

The weak point is the field. A unit is not acted on by its own field, yet the macroscopic average includes the fields of all units. In a dilute gas the difference is small. In a solid it has to be calculated.

## Solution with the local field

### The field of the distant matter

Draw an imaginary sphere around one unit, large compared with $a$ and small compared with the wavelength. The matter outside is far enough away to be treated as a continuum with uniform polarization $P$ along $z$. The dipoles inside must be counted one by one.

If the inside of the sphere is emptied while the polarization outside is held fixed, bound charge appears on the cavity wall. Its surface density is the component of $\mathbf P$ along the normal that points out of the dielectric. At the wall this normal points towards the centre, so at polar angle $\theta$

$$\sigma=-P\cos\theta .$$

A wall element of area $dA$ at distance $b$ carries the charge $\sigma\,dA$. Its field at the centre points from the element to the centre, which brings a factor $-\cos\theta$ into the $z$ component:

$$dE_z=\frac{(-P\cos\theta)\,dA}{4\pi\varepsilon_0b^2}\,(-\cos\theta)
=\frac{P\cos^2\theta\,dA}{4\pi\varepsilon_0b^2}.$$

The two minus signs cancel, so the wall charge strengthens the field. A ring at angle $\theta$ has area $dA=2\pi b^2\sin\theta\,d\theta$. The radius drops out, and

$$E_{\rm wall}=\frac{P}{2\varepsilon_0}\int_0^\pi\cos^2\theta\sin\theta\,d\theta
=\frac{P}{2\varepsilon_0}\cdot\frac23=\frac{P}{3\varepsilon_0}.$$

The integral follows from the substitution $u=\cos\theta$, which turns it into $\int_{-1}^{1}u^2\,du=2/3$.

The external sources and the bound charge on the outer surface of the sample are already contained in $E$. The field at the centre is therefore $E+P/(3\varepsilon_0)$ plus the field of the near dipoles.

### The field of the near dipoles

A dipole $p$ along $z$, at position $(x,y,z)$ and distance $r$, contributes

$$E_z=\frac{p}{4\pi\varepsilon_0}\,\frac{3z^2-r^2}{r^5}$$

at the centre. At a site of cubic symmetry the sums of $x^2/r^5$, $y^2/r^5$ and $z^2/r^5$ over the sphere are equal. Each is one third of the sum of $r^2/r^5$, so the sum of $3z^2-r^2$ over $r^5$ vanishes. With the axes along the cube edges, the transverse components, which contain $xz$ or $yz$, cancel between sites related by a half turn about the $z$ axis.

The cancellation rests on symmetry. Take a simple cubic lattice of equal dipoles along $z$ and stretch it by 10% along $z$. A direct sum over a sphere of radius $15.2a$ then gives a near field of $-1.08$ in units of $p/(4\pi\varepsilon_0a^3)$, which is $-28\%$ of the wall field $P/(3\varepsilon_0)$ in the same lattice. The six nearest neighbours account for most of it. The two on the axis give $2\times2/1.1^3=3.01$, the four at the sides give $-4$, and the total is $-0.99$. The neighbours that strengthen the field have moved away.

Glass has no cubic sites. It is isotropic on average, and the average of $3\cos^2\theta-1$ over all directions is zero. The near field then vanishes as a mean over sites, but it varies from one site to the next. Neglecting this variation is an approximation, whose size is estimated below. With it,

$$E_{\rm loc}=E+\frac{P}{3\varepsilon_0}. \tag{3}$$

The factor $1/3$ can also be found without a cavity. Consider a wide slab of a simple cubic lattice, with all dipoles parallel to its faces. The faces carry no bound charge and the edges are far away, so the macroscopic field equals the applied field. At a site well inside the slab, the field of all other dipoles must then equal $P/(3\varepsilon_0)$. With $P=p/a^3$ this is $4\pi/3=4.18879$ in units of $p/(4\pi\varepsilon_0a^3)$. A numerical sum over lattice planes, with dipoles counted singly out to 300 spacings and as a continuum beyond, gives 4.18879.

### From the local field to the molar refraction

Insert (1) into (3):

$$E_{\rm loc}=E+\frac{n^2-1}{3}E=\frac{n^2+2}{3}\,E. \tag{4}$$

The polarization is also $P=N\alpha E_{\rm loc}$. Equating this to (1) gives

$$\varepsilon_0(n^2-1)E=N\alpha\,\frac{n^2+2}{3}\,E .$$

Divide by $\varepsilon_0(n^2+2)E$ and use $\alpha=4\pi\varepsilon_0\alpha'$:

$$\frac{n^2-1}{n^2+2}=\frac{N\alpha}{3\varepsilon_0}=\frac{4\pi}{3}N\alpha' . \tag{5}$$

This is the Lorentz-Lorenz relation. Multiplication by $V=N_A/N$ removes the density from the right-hand side and defines the molar refraction:

$$R=\frac{M}{\rho}\,\frac{n^2-1}{n^2+2}=\frac{4\pi}{3}N_A\alpha' . \tag{6}$$

For silica,

$$\frac{n^2-1}{n^2+2}=\frac{1.12576}{4.12576}=0.27286,$$

$$R=27.310\times0.27286=7.45\ \text{cm}^3/\text{mol}.$$

Solving (6) for the polarizability volume, and keeping one more digit of $R$,

$$\alpha'=\frac{3R}{4\pi N_A}
=\frac{3\times7.452}{4\pi\times6.022\times10^{23}}\ \text{cm}^3
=2.954\times10^{-24}\ \text{cm}^3 .$$

Since 1 cm³ is $10^{24}$ Å³, the result is $\alpha'=2.95$ Å³ per formula unit. In SI units it is $\alpha=3.29\times10^{-40}$ C m²/V.

The number 0.273 can now be read geometrically. By (5) it is the volume $4\pi\alpha'/3$ of the equivalent conducting sphere divided by the volume $v$ per unit. These spheres would fill 27% of the glass, and $R$ is their total volume per mole.

## Comparison

Solving (5) for $\alpha'$ and dividing (2) by the result gives

$$\frac{\alpha'_{\rm est}}{\alpha'}=\frac{n^2+2}{3}=1.375 .$$

The first estimate is too large by 37.5% of the Lorentz-Lorenz value. The ratio is the local-field factor in (4). The measured index fixes $P$ for a given $E$; if the field on each unit is taken too small, the polarizability has to be made too large to compensate.

The two results agree when $n$ approaches 1. The relative error of the estimate is $(n^2-1)/3$, which stays below 1% for $n$ up to about 1.015. Gases at ordinary pressure meet this condition; silica does not.

The same factor governs the effect of density. Let $q=4\pi N\alpha'/3$, so that (5) reads $n^2-1=q(n^2+2)$. Collecting the terms in $n^2$ gives $n^2(1-q)=1+2q$, and hence

$$n^2-1=\frac{3q}{1-q}. \tag{7}$$

For small $q$ this is $3q=N\alpha/\varepsilon_0$, the law behind the first estimate. At larger $q$ the denominator makes $n^2-1$ rise faster than in proportion to density. The divergence at $q=1$ lies outside the use of the model: silica would have to be compressed by a factor $1/0.273=3.7$ with unchanged polarizability, and units so close together are not point dipoles.

For a small change of density at fixed $\alpha'$, $q$ is proportional to $\rho$. The derivative of the left side of (5) with respect to $n$ is

$$\frac{2n(n^2+2)-2n(n^2-1)}{(n^2+2)^2}=\frac{6n}{(n^2+2)^2}. \tag{8}$$

Therefore $6n\,dn/(n^2+2)^2=q\,d\rho/\rho$, and with $q=(n^2-1)/(n^2+2)$

$$\rho\frac{dn}{d\rho}=\frac{(n^2-1)(n^2+2)}{6n}
=\frac{1.1258\times4.1258}{8.748}=0.53 .$$

The average-field law $n^2-1\propto\rho$ would give $(n^2-1)/(2n)=0.39$, smaller by the same factor 1.375.

## How many digits are justified

**The data.** By (6) and (8), at fixed density,

$$\frac{dR}{dn}=\frac{6nV}{(n^2+2)^2}=\frac{8.748\times27.310}{17.022}=14.04\ \text{cm}^3/\text{mol}.$$

A change of 0.001 in $n$ moves $R$ by 0.014 cm³/mol. At fixed index $R$ is proportional to $1/\rho$, so an increase of 0.01 g/cm³ in density lowers $R$ by 0.034 cm³/mol. If both inputs are uncertain by half a unit in their last digit, the two shifts add in the worst case to $0.007+0.017=0.024$ cm³/mol, or 0.3%. The inputs thus support $R=7.45\pm0.02$ cm³/mol and $\alpha'=2.95\pm0.01$ Å³, within the model.

**Disorder.** The effect of unequal sites can be estimated with a finite sphere of dipoles. A uniformly polarized sphere is equivalent to two slightly displaced balls of opposite charge, and its own field inside is $-P/(3\varepsilon_0)$. In an applied field $E_0$ the inner field is $E=E_0-P/(3\varepsilon_0)$. Comparison with (3) shows that $E_{\rm loc}=E_0$, so the Lorentz-Lorenz picture predicts a mean moment $\alpha E_0$ per unit. An excess over this value can come from the finite size of the cluster or from disorder, so a regular and a disordered cluster have to be compared.

For 515 point dipoles with the polarizability and density found above, the coupled linear equations for all moments were solved numerically and averaged over three field directions. On a regular cubic lattice the mean moment exceeds $\alpha E_0$ by 0.6%. An infinite cubic lattice has no such excess, because all its sites are equivalent and obey (3); the 0.6% belongs to the finite cluster. When each dipole is shifted at random by up to 0.53 Å along each axis, the excess becomes 1.6%, averaged over four arrangements. Disorder of this kind therefore adds about 1%. An analysis that ignores it would overestimate $\alpha'$ by about 0.03 Å³, which is more than the uncertainty from the data. The random shifts are a model and do not reproduce the bonded network of the glass, and the result depends steeply on the choice. In a periodically repeated cell, shifts of up to 0.18, 0.36, 0.53 and 0.71 Å from cubic sites give an excess of about 0.1%, 0.4%, 1% and 3%. For units on a diamond lattice of the same density, with four neighbours at 3.09 Å, shifts of up to 0.30 and 0.53 Å give about 2% and 6%. The 1% is one example, not a value for the glass.

**Wavelength.** The index falls towards the near infrared. With a rough value of 1.45 near 1 µm and the same density, $R$ is 7.34 cm³/mol, about 1.5% lower. A molar refraction should be quoted with its wavelength.

**The unit itself.** Every oxygen atom in silica is bonded to two silicon atoms, so the electrons are not divided into separate SiO₂ molecules. The value 2.95 Å³ is an effective polarizability of a formula unit in the glass. It is not that of a free SiO₂ molecule, and the calculation gives no measure of the error made by shrinking a bonded unit to a point. That error can exceed the disorder correction: if the polarizability is placed instead on two equal isotropic point dipoles per unit, at the oxygen sites of ideal cubic cristobalite with straight Si-O-Si links and the same density, the same index requires only about 2.7 Å³ per unit.

**Decision.** The data support three digits for the effective values defined by (6), $R=7.45$ cm³/mol and $\alpha'=2.95$ Å³ at 589 nm. As a statement about the polarizability of the unit itself, the model supports at most two digits. The disorder estimate lowers 2.954 Å³ by about 0.03 Å³, to roughly 2.92 Å³. For the disorder modelled here the rounded value is therefore $\alpha'\approx2.9$ Å³. The other arrangements considered above give rounded values from about 2.7 to 3.0 Å³, so the second digit depends on the model chosen for the units and their arrangement.

## Silica as an interlayer dielectric

The density and index used here are typical of fused silica. A deposited film may contain pores, hydroxyl groups or other residues, and its own density and composition must then be used. If it has pores wider than a few units, equation (6) with the mean density is only approximate, because the derivation assumes that the units are spread evenly. If a film had the same index and composition but a density of 2.10 g/cm³, its molar refraction would be larger by the factor $2.20/2.10$, or 4.8%.

The assumption of a fixed polarizability also has a limit in the real material. Under elastic compression the measured $\rho\,dn/d\rho$ of silica glass is roughly 0.3, not 0.53; it lies below the average-field value 0.39 as well, so neither law with fixed polarizability reproduces it. Read through equation (5), this means that $\alpha'$ falls as the units are pressed together. The relation gives a polarizability at one density; it does not ensure that the value carries over to another.

The capacitance between metal lines is set by the static permittivity, roughly 3.9 for silica, and not by $n^2=2.13$. In a static field the ions move as well as the electrons. Putting 3.9 in place of $n^2$ in (5) gives an apparent polarizability volume of 5.32 Å³, 80% above the optical value. The 2.95 Å³ found from the refractive index describes the electronic response, and a capacitance computed from it alone would be too small.
